# Does a moving electron have a dressed state in Fock space?: verification in Python

```python
"""Infrared problem of a moving electron in the Pauli-Fierz model.

Result under test: at total momentum P with velocity u = grad E(P) != 0 the
soft-photon amplitude is -g (pol.u) / (omega (1 - n.u/c)), so every logarithmic
shell of photon energy holds the same mean number of photons and the total
number grows like log(1/cutoff).

H(P) = v^2/2 + sum omega a^dagger a,   v = P - P_field + A/c,
k: photon momentum, n = k/|k|, pol: polarization, g: coupling of a mode in A/c.
Part 1 diagonalizes H(P) for a few modes in a plane (m = c = hbar = 1).
Part 2 integrates the leading-order cloud of a real electron (atomic units).
"""
import numpy as np
import scipy.sparse as sp
from scipy.linalg import eigh
from scipy import constants as const


def fibre(P, modes):
    """Return H(P), velocity components and annihilation operators.

    Each mode is (k vector, polarization, coupling, number of Fock levels)."""
    levels = [m[3] for m in modes]
    lowering = []
    for j, size in enumerate(levels):
        single = sp.diags([np.sqrt(np.arange(1.0, size))], [1])
        before = sp.identity(int(np.prod(levels[:j])))
        after = sp.identity(int(np.prod(levels[j + 1:])))
        lowering.append(sp.kron(sp.kron(before, single), after).tocsr())
    unit = sp.identity(int(np.prod(levels))).tocsr()
    numbers = [a.T @ a for a in lowering]
    velocity = []
    for i in range(2):
        comp = P[i] * unit
        for (k, pol, g, _), a, num in zip(modes, lowering, numbers):
            comp = comp - k[i] * num + g * pol[i] * (a + a.T)
        velocity.append(comp.tocsr())
    H = 0.5 * (velocity[0] @ velocity[0] + velocity[1] @ velocity[1])
    for (k, _, _, _), num in zip(modes, numbers):
        H = H + np.linalg.norm(k) * num
    return H.tocsr(), velocity, lowering


def ground(H):
    dense = H.toarray() if sp.issparse(H) else H
    energy, vec = eigh(dense, subset_by_index=[0, 0])
    return energy[0], vec[:, 0]


def transverse(k):
    return np.array([-k[1], k[0]]) / np.linalg.norm(k)


# ---------------- Part 1: finite-mode fibre Hamiltonian ----------------
P = np.array([0.4, 0.0])
k_hard = np.array([0.3, 0.6])
pol_hard = transverse(k_hard)
g_hard = 0.25
eta = 0.3                       # soft coupling of a shell is eta * |k|
n_soft = np.array([np.cos(np.pi / 3), np.sin(np.pi / 3)])
pol_soft = transverse(n_soft)


def hard_modes(size):
    return [(k_hard, pol_hard, g_hard, size),
            (-k_hard, pol_hard, g_hard, size)]


def soft_mode(kappa, size):
    return (kappa * n_soft, pol_soft, eta * kappa, size)


def hard_energy(momentum):
    return ground(fibre(momentum, hard_modes(8))[0])[0]


# velocity theorem: finite difference of E against the expectation of v
step = 1e-3
u = np.array([(hard_energy(P + step * e) - hard_energy(P - step * e))
              / (2 * step) for e in np.eye(2)])
H0, v0, _ = fibre(P, hard_modes(8))
_, psi0 = ground(H0)
u_expect = np.array([psi0 @ (comp @ psi0) for comp in v0])
assert np.allclose(u, u_expect, atol=1e-6)
assert 0 < np.linalg.norm(u) < 1

# concavity of E(P) - P^2/2 along a line
line = np.linspace(-0.5, 0.5, 11)
reduced = np.array([hard_energy(np.array([p, 0.0])) - p**2 / 2 for p in line])
assert np.all(np.diff(reduced, 2) < 0)

# pull-through relation for a hard and a soft mode (Fock levels truncated)
kappa_test = 0.05
modes = hard_modes(10) + [soft_mode(kappa_test, 6)]
H, v, a = fibre(P, modes)
E, psi = ground(H)
pull_errors = []
for j in (0, 2):
    k, pol, g, _ = modes[j]
    omega = np.linalg.norm(k)
    H_shift = fibre(P - k, modes)[0]
    a_psi = a[j] @ psi
    source = -g * (pol[0] * (v[0] @ psi) + pol[1] * (v[1] @ psi))
    left = H_shift @ a_psi + (omega - E) * a_psi
    pull_errors.append(np.linalg.norm(left - source) / np.linalg.norm(source))
assert max(pull_errors) < 1e-3

# pairing identity and two-sided bound for the soft mode (last loop values)
paired = (omega + omega**2 / 2) * psi - k[0] * (v[0] @ psi) - k[1] * (v[1] @ psi)
u_full = np.array([psi @ (comp @ psi) for comp in v])
assert np.isclose(paired @ a_psi, -g * pol @ u_full, rtol=1e-3)
lower = g * abs(pol @ u_full) / np.linalg.norm(paired)
upper = np.linalg.norm(source) / (ground(H_shift)[0] + omega - E)
actual = np.linalg.norm(a_psi)
assert lower <= actual <= upper

# soft limit of the amplitude, at P and at zero momentum
predicted = -eta * (pol_soft @ u) / (1 - n_soft @ u)
kappas = [1e-2, 1e-3, 1e-4]
amplitudes = []
for kappa in kappas:
    H, _, a = fibre(P, hard_modes(8) + [soft_mode(kappa, 6)])
    _, psi = ground(H)
    amplitudes.append(psi @ (a[2] @ psi))
errors = np.abs(np.array(amplitudes) / predicted - 1)
assert errors[2] < 1e-3 and errors[2] < errors[0] / 20
H, _, a = fibre(np.zeros(2), hard_modes(8) + [soft_mode(1e-4, 6)])
_, psi = ground(H)
amplitude_rest = psi @ (a[2] @ psi)
assert abs(amplitude_rest) < 1e-4

# several shells at once: equal number per shell, linear growth
shell_energies = [1e-2, 1e-3, 1e-4, 1e-5]
totals = []
for count in range(1, 5):
    modes = hard_modes(5) + [soft_mode(q, 3) for q in shell_energies[:count]]
    H, _, a = fibre(P, modes)
    _, psi = ground(H)
    per_shell = np.array([np.sum((op @ psi)**2) for op in a[2:]])
    totals.append(per_shell.sum())
assert np.allclose(per_shell, predicted**2, rtol=0.03)
assert np.allclose(totals, predicted**2 * np.arange(1, 5), rtol=0.03)
soft_count = sum((op.T @ op).diagonal() for op in a[2:])
no_soft = np.sum(psi[soft_count < 0.5]**2)
assert abs(no_soft - np.exp(-totals[-1])) < 1e-3

# the same Hamiltonian restricted to at most one photon in total
all_count = sum((op.T @ op).diagonal() for op in a)
keep = np.where(all_count < 1.5)[0]
_, small = ground(H[keep][:, keep].toarray())
restricted = np.zeros(H.shape[0])
restricted[keep] = small
one_photon = np.array([np.sum((op @ restricted)**2) for op in a[2:]])
assert one_photon[-1] < 1e-3 * per_shell[-1]

# ---------------- Part 2: real electron, leading order in alpha --------
alpha = const.fine_structure
c = 1 / alpha
hartree_eV = const.physical_constants["Hartree energy in eV"][0]
bohr_A = const.physical_constants["Bohr radius"][0] / const.angstrom


def cloud_quadrature(speed, low, high):
    """Number and energy of photons from the first-order state with recoil."""
    momentum = speed * np.array([0.36, 0.48, 0.80])
    x, wx = np.polynomial.legendre.leggauss(40)
    cos_t = x[:, None]
    sin_t = np.sqrt(1 - cos_t**2)
    phi = 2 * np.pi * np.arange(32)[None, :] / 32
    zero = 0 * phi
    n_dot = (momentum[0] * sin_t * np.cos(phi)
             + momentum[1] * sin_t * np.sin(phi) + momentum[2] * cos_t)
    pol1_dot = (momentum[0] * cos_t * np.cos(phi)
                + momentum[1] * cos_t * np.sin(phi) - momentum[2] * sin_t)
    pol2_dot = (-momentum[0] * np.sin(phi) + momentum[1] * np.cos(phi)
                + zero * cos_t)
    solid = wx[:, None] * 2 * np.pi / 32
    half = 0.5 * np.log(high / low)
    number = energy = 0.0
    for node, weight in zip(x, wx):
        omega = low * np.exp(half * (node + 1))
        k = omega / c
        g = 1 / (2 * np.pi * np.sqrt(omega))
        denominator = omega - k * n_dot + k**2 / 2
        density = g**2 * (pol1_dot**2 + pol2_dot**2) / denominator**2
        shell = weight * half * k**3 * np.sum(solid * density)
        number += shell
        energy += omega * shell
    return number, energy


def log_coefficient(beta):
    return alpha / np.pi * (np.log((1 + beta) / (1 - beta)) / beta - 2)


fast_number, _ = cloud_quadrature(0.4 * c, 1e-9, 1e-6)
assert np.isclose(fast_number, log_coefficient(0.4) * np.log(1e3), rtol=1e-6)

kinetic_eV = 100.0
top_eV = 1.0
speed = np.sqrt(2 * kinetic_eV / hartree_eV)
beta = speed / c
B = log_coefficient(beta)
cutoffs_eV = [1e-3, 1e-6, 1e-9]
cloud = []
for cut in cutoffs_eV:
    number, energy = cloud_quadrature(speed, cut / hartree_eV,
                                      top_eV / hartree_eV)
    assert np.isclose(number, B * np.log(top_eV / cut), rtol=1e-5)
    assert np.isclose(energy * hartree_eV, B * (top_eV - cut), rtol=1e-5)
    cloud.append((number, energy * hartree_eV))


def wavelength_A(energy_eV):
    return 2 * np.pi * c / (energy_eV / hartree_eV) * bohr_A


print("FINITE-MODE MODEL (m = c = hbar = 1, dimensionless)")
print(f"total momentum P = ({P[0]:.2f}, {P[1]:.2f})")
print(f"hard modes k = +/-({k_hard[0]:.2f}, {k_hard[1]:.2f}), "
      f"coupling {g_hard:.2f}")
print(f"soft direction n = ({n_soft[0]:.4f}, {n_soft[1]:.4f}), eta = {eta:.2f}")
print(f"velocity u = dE/dP = ({u[0]:.5f}, {u[1]:.5f})")
print(f"<v> in ground state = ({u_expect[0]:.5f}, {u_expect[1]:.5f})")
print(f"pull-through relative error, hard mode: {pull_errors[0]:.1e}")
print(f"pull-through relative error, soft mode: {pull_errors[1]:.1e}")
print(f"bounds at |k| = {kappa_test}: lower {lower:.5f}, "
      f"actual {actual:.5f}, upper {upper:.5f}")
print(f"predicted soft amplitude: {predicted:.6f}")
for kappa, amp in zip(kappas, amplitudes):
    print(f"  diagonalized amplitude at |k| = {kappa:.0e}: {amp:.6f}")
print(f"amplitude at P = 0, |k| = 1e-04: {amplitude_rest:.1e}")
print(f"predicted photons per shell: {predicted**2:.6f}")
for q, full, one in zip(shell_energies, per_shell, one_photon):
    print(f"  shell {q:.0e}: photons {full:.6f}, one-photon limit {one:.2e}")
for count, total in enumerate(totals, 1):
    print(f"  total soft photons with {count} shell(s): {total:.6f}")
print(f"no-soft-photon probability: {no_soft:.5f}")
print(f"exp(-total soft photons): {np.exp(-totals[-1]):.5f}")
print("REAL ELECTRON, leading order in alpha")
print(f"kinetic energy: {kinetic_eV:.1f} eV")
print(f"speed / c: {beta:.6f}")
print(f"upper photon energy: {top_eV:.1f} eV")
print(f"wavelength at upper energy: {wavelength_A(top_eV):.1f} angstrom")
print(f"log coefficient B: {B:.4e}")
print(f"photons per decade: {B * np.log(10):.4e}")
for cut, (number, energy) in zip(cutoffs_eV, cloud):
    print(f"  cutoff {cut:.0e} eV ({wavelength_A(cut):.3e} angstrom): "
          f"N = {number:.4e}")
    print(f"    cloud energy = {energy:.4e} eV")
print(f"cloud energy without cutoff: {B * top_eV:.4e} eV")
print(f"decades for one photon on average: {1 / (B * np.log(10)):.3e}")
print("every check passed")
```

Printed output:

```
FINITE-MODE MODEL (m = c = hbar = 1, dimensionless)
total momentum P = (0.40, 0.00)
hard modes k = +/-(0.30, 0.60), coupling 0.25
soft direction n = (0.5000, 0.8660), eta = 0.30
velocity u = dE/dP = (0.32838, 0.03301)
<v> in ground state = (0.32838, 0.03301)
pull-through relative error, hard mode: 5.5e-07
pull-through relative error, soft mode: 1.9e-06
bounds at |k| = 0.05: lower 0.09519, actual 0.09612, upper 0.15285
predicted soft amplitude: 0.099557
  diagonalized amplitude at |k| = 1e-02: 0.098820
  diagonalized amplitude at |k| = 1e-03: 0.099483
  diagonalized amplitude at |k| = 1e-04: 0.099549
amplitude at P = 0, |k| = 1e-04: 1.9e-07
predicted photons per shell: 0.009912
  shell 1e-02: photons 0.009761, one-photon limit 1.43e-03
  shell 1e-03: photons 0.009858, one-photon limit 2.97e-05
  shell 1e-04: photons 0.009868, one-photon limit 3.25e-07
  shell 1e-05: photons 0.009869, one-photon limit 3.28e-09
  total soft photons with 1 shell(s): 0.009765
  total soft photons with 2 shell(s): 0.019620
  total soft photons with 3 shell(s): 0.029487
  total soft photons with 4 shell(s): 0.039356
no-soft-photon probability: 0.96140
exp(-total soft photons): 0.96141
REAL ELECTRON, leading order in alpha
kinetic energy: 100.0 eV
speed / c: 0.019784
upper photon energy: 1.0 eV
wavelength at upper energy: 12398.4 angstrom
log coefficient B: 6.0623e-07
photons per decade: 1.3959e-06
  cutoff 1e-03 eV (1.240e+07 angstrom): N = 4.1877e-06
    cloud energy = 6.0562e-07 eV
  cutoff 1e-06 eV (1.240e+10 angstrom): N = 8.3754e-06
    cloud energy = 6.0623e-07 eV
  cutoff 1e-09 eV (1.240e+13 angstrom): N = 1.2563e-05
    cloud energy = 6.0623e-07 eV
cloud energy without cutoff: 6.0623e-07 eV
decades for one photon on average: 7.164e+05
every check passed
```
